\section*{Intersubband polaritons and the TM0 gap of a filled double-metal cavity, part 2}

Two perfectly conducting plates, a distance $L$ apart, enclose a stack of identical doped quantum wells with period $d$. The axis $z$ is normal to the plates, and light travels along $x$. At which frequencies can light mixed with the transition between the first two subbands not travel? SI equations are used, the electron charge is $-e$, fields vary as $e^{i(kx-\omega t)}$, and energies in meV stand for $\hbar\omega$.

The model assumes parallel subbands, an empty second subband, isolated wells, linear mean-field response, constant background permittivity $\varepsilon_b$ and no loss. A well with sheet density $N$ has polarisation $P=eNu(z)X(t)$, with profile $u$ and amplitude $X$. With $D=\varepsilon_0\varepsilon_bE+P$ uniform across it,
\begin{equation}
\ddot X+\left(\omega_{12}^2+\omega_P^2\right)X=\frac{2\omega_{12}e}{\hbar\varepsilon_0\varepsilon_b}\,D\int u\,dz,
\qquad
\omega_P^2=\frac{2\omega_{12}e^2N}{\hbar\varepsilon_0\varepsilon_b}\int u^2dz .
\label{dep}
\end{equation}
Here $\omega_{12}$ is the bare transition frequency; for $D=0$ the well oscillates at $\tilde\omega=\sqrt{\omega_{12}^2+\omega_P^2}$. Also $\omega_P^2=e^2Nf_{12}/(m\varepsilon_0\varepsilon_bL_{\rm eff})$, with effective mass $m$, oscillator strength $f_{12}=2m\omega_{12}z_{12}^2/\hbar$, dipole length $z_{12}$ and $L_{\rm eff}=(\int u\,dz)^2/\int u^2dz$. The filling factor is $f=L_{\rm eff}/d$; $f=1$ means uniform polarisation. With subband populations $N_1$, $N_2$, the response contains $N_1-N_2$ instead of $N$.

Brackets $\langle\ \rangle$ denote averages over a period, and $D_z=\varepsilon_0\varepsilon_{zz}\langle E_z\rangle$. For waves long against $d$,
\begin{equation}
\frac{\varepsilon_b}{\varepsilon_{zz}}=1+\frac{f\omega_P^2}{\omega^2-\tilde\omega^2}.
\label{eps2}
\end{equation}
The in-plane permittivity is $\varepsilon_{xx}$. Maxwell's equations give
\begin{align}
\partial_zE_x-ikE_z&=i\omega\mu_0H_y,\label{far}\\
D_z&=-\frac{k}{\omega}H_y,\qquad D_x=\frac{1}{i\omega}\,\partial_zH_y .\label{amp}
\end{align}
The TM0 mode, whose $H_y$ is nearly uniform in $z$, obeys
\begin{equation}
k^2=\varepsilon_{zz}(\omega)\,\frac{\omega^2}{c^2}.
\label{tm0}
\end{equation}

The example has 10 nm GaAs wells, AlGaAs barriers 8 nm thick and 270 meV high, $m=0.067$ electron masses, $\varepsilon_b=10.9$, $N=2.0\times10^{12}\ \mathrm{cm^{-2}}$, $\hbar\omega_{12}=95.37$, $\hbar\omega_P=68.13$ and $\hbar\tilde\omega=117.21$ meV, $L_{\rm eff}=7.988$ nm, $f=0.4438$ and $d=18$ nm.

\subsection*{(h) The polariton branches and the forbidden range}

\textbf{Question.} Write the dispersion relation with the frequency $\omega_c=ck/\sqrt{\varepsilon_b}$ of the cavity without the transition. Find all frequencies at which no TM0 wave with real $k$ exists. When does this range begin at the bare transition frequency?

\textbf{Solution.} Multiply \eqref{eps2} by $\omega_c^2=c^2k^2/\varepsilon_b$. By \eqref{tm0} the left side becomes $c^2k^2/\varepsilon_{zz}=\omega^2$, so
\begin{equation}
\omega^2=\omega_c^2+\frac{f\omega_P^2\omega_c^2}{\omega^2-\tilde\omega^2}
\quad\Longrightarrow\quad
(\omega^2-\tilde\omega^2)(\omega^2-\omega_c^2)=f\omega_P^2\omega_c^2 .
\label{disp}
\end{equation}
This is a quadratic equation for $\omega^2$, with the solutions
\begin{equation}
\omega_\pm^2=\tfrac12\left[\tilde\omega^2+\omega_c^2\pm\sqrt{(\tilde\omega^2-\omega_c^2)^2+4f\omega_P^2\omega_c^2}\,\right].
\end{equation}
To find the forbidden range, solve \eqref{disp} for $\omega_c^2$ instead. Collecting its terms gives $\omega^2(\omega^2-\tilde\omega^2)=\omega_c^2(\omega^2-\tilde\omega^2+f\omega_P^2)$, or
\begin{equation}
\omega_c^2=\omega^2\,\frac{\omega^2-\tilde\omega^2}{\omega^2-\omega_L^2},\qquad
\omega_L^2=\tilde\omega^2-f\omega_P^2=\omega_{12}^2+(1-f)\omega_P^2 .
\label{inv}
\end{equation}
For $\omega_L<\omega<\tilde\omega$ the numerator is negative and the denominator positive. Then $\omega_c^2<0$, and $k$ is imaginary. Outside this interval the right side is positive. To see that the branches fill the rest, put $s=\omega^2$ and differentiate:
\begin{equation}
\frac{d\omega_c^2}{ds}=\frac{(2s-\tilde\omega^2)(s-\omega_L^2)-s(s-\tilde\omega^2)}{(s-\omega_L^2)^2}
=\frac{(s-\omega_L^2)^2+\omega_L^2(\tilde\omega^2-\omega_L^2)}{(s-\omega_L^2)^2}>0 .
\end{equation}
Both branches rise steadily with $k$. The lower one starts at zero and approaches $\omega_L$ as $k\to\infty$ within this long-wave relation. When the field is resolved within each period, the branch of the example in (j) instead peaks less than 0.1 meV below $\omega_L$, near $kd\approx0.5$, and falls again at larger $k$ without entering the gap. The upper one starts at $\tilde\omega$ for $k=0$ and rises without limit. The forbidden gap of the TM0 mode is therefore
\begin{equation}
\sqrt{\omega_{12}^2+(1-f)\omega_P^2}<\omega<\sqrt{\omega_{12}^2+\omega_P^2}.
\label{gap}
\end{equation}
It begins at $\omega_{12}$ when $f=1$. In that limit the gap separates the bare transition frequency from its depolarisation-shifted value. For $f<1$ the lower branch extends above $\omega_{12}$, and part of the interval between the two frequencies is open to light.

The edges have a direct meaning. At $k=0$, \eqref{amp} gives $D_z=0$, which is the condition under which a well oscillates at $\tilde\omega$. At the lower edge $\varepsilon_{zz}$ diverges: $\langle E_z\rangle=0$ at finite $D_z$, so the voltage between the plates vanishes. Then $D_z=\langle P\rangle$ and $\varepsilon_0\varepsilon_bE=\langle P\rangle-P$. The restoring term, which was proportional to $\int u^2dz$ for $D_z=0$, is now proportional to
\begin{equation}
\int_du\,(u-\langle u\rangle)\,dz=\int_du^2dz-\frac1d\left(\int_du\,dz\right)^2=(1-f)\int_du^2dz ,
\end{equation}
which gives $\omega_L$ again. If the polarisation is uniform, no field is left anywhere, and the electrons oscillate at the bare frequency.

The width follows from the difference of squares, $\tilde\omega-\omega_L=f\omega_P^2/(\tilde\omega+\omega_L)$. Since $f\omega_P^2=e^2Nf_{12}/(m\varepsilon_0\varepsilon_bd)$, the difference of the squares depends on the mean electron density $N/d$ and not on $L_{\rm eff}$.

\subsection*{(i) What the gap does not forbid}

\textbf{Question.} Inside the gap $\varepsilon_{zz}<0$. Do other cavity modes propagate there? Treat the stack as a uniform medium with $\varepsilon_{xx}>0$.

\textbf{Solution.} Write $E_x=D_x/(\varepsilon_0\varepsilon_{xx})$ and $E_z=D_z/(\varepsilon_0\varepsilon_{zz})$ with \eqref{amp}, insert them in \eqref{far}, and multiply by $i\omega\varepsilon_0$:
\begin{equation}
\frac{1}{\varepsilon_{xx}}\,\partial_z^2H_y=\left(\frac{k^2}{\varepsilon_{zz}}-\frac{\omega^2}{c^2}\right)H_y .
\end{equation}
The condition $E_x=0$ at the plates means $\partial_zH_y=0$, so $H_y\propto\cos(n\pi z/L)$ with $z$ measured from one plate, and
\begin{equation}
k^2=\varepsilon_{zz}\left[\frac{\omega^2}{c^2}-\frac{(n\pi/L)^2}{\varepsilon_{xx}}\right].
\label{tmn}
\end{equation}
For $n=0$ this is \eqref{tm0}. For $n\ge1$ in a thin cavity, where $(n\pi/L)^2>\varepsilon_{xx}\omega^2/c^2$, the bracket is negative. The product with a negative $\varepsilon_{zz}$ is positive, and these modes propagate inside the gap. The statement \eqref{gap} concerns the TM0 branch and must not be read as an absence of all waves. Modes with the electric field along $y$ obey $k^2=\varepsilon_{xx}\omega^2/c^2-(n\pi/L)^2$ with $n\ge1$, and do not propagate in such a thin cavity.

\subsection*{(j) The GaAs stack between perfect plates}

\textbf{Question.} The cavity holds 45 periods, $L=810$ nm. Find the gap, compare it with that of a medium with $f=1$, and find the polariton energies where $\omega_c=\tilde\omega$.

\textbf{Solution.} The lower edge is
\begin{equation}
\hbar\omega_L=\sqrt{95.37^2+0.556\times68.13^2}\ \mathrm{meV}=108.1\ \mathrm{meV}.
\end{equation}
The gap runs from 108.1 to 117.2 meV (26.1 to 28.3 THz) and is 9.1 meV wide. With $f=1$ at the same $\omega_{12}$ and $\omega_P$ it would run from 95.4 to 117.2 meV, a width of 21.8 meV. This comparison is not made at fixed doping: with $\omega_P$ held, the mean density has to grow by $1/f=2.25$. If the mean density is held and the polarisation spread uniformly, $\omega_P^2$ falls to $0.444\times68.13^2=2060\ \mathrm{meV^2}$. The upper edge then drops to $\sqrt{95.37^2+2060}=105.6$ meV, and the gap is 10.2 meV wide. Spreading the polarisation chiefly moves the gap down to $\omega_{12}$; more electrons per unit height widen it.

At $\omega_c=\tilde\omega$, \eqref{disp} reduces to $(\omega^2-\tilde\omega^2)^2=f\omega_P^2\tilde\omega^2$, so
\begin{equation}
\omega_\pm^2=\tilde\omega^2\pm\sqrt f\,\omega_P\tilde\omega .
\end{equation}
With $\sqrt{0.4438}\times68.13\times117.21=5320\ \mathrm{meV^2}$ the energies are 91.8 and 138.1 meV. Their separation of 46.3 meV at one $k$ is five times the gap, which compares the branches at different $k$.

The branches were tested against the eigenfrequencies of the coupled equations for $H_y$, $D_z$, $X$ and $\dot X$, built from the computed $u(z)$, for 241 values of $\omega_c$ from $0.01\,\omega_{12}$ to $100\,\omega_{12}$. The relative differences were below $10^{-5}$, and no eigenfrequency fell in the gap. The same held for a uniform $u$, with the lower edge at $\omega_{12}$.

At mid-gap, 112.6 meV, $\varepsilon_{zz}=-11.4$, and the TM0 field decays by a factor $e$ in 520 nm. The in-plane motion of the electrons, treated as free, lowers $\varepsilon_{xx}$ there to 9.10. Since $|\varepsilon_{zz}|\omega^2/c^2=(0.520\ \mathrm{\mu m})^{-2}=3.70\ \mathrm{\mu m^{-2}}$, \eqref{tmn} gives for $n=1$
\begin{equation}
k^2=\frac{11.35}{9.10}\left(\frac{\pi}{0.810\ \mathrm{\mu m}}\right)^2-3.70\ \mathrm{\mu m^{-2}}=15.1\ \mathrm{\mu m^{-2}},
\qquad k=3.88\ \mathrm{\mu m^{-1}} .
\end{equation}
A transfer-matrix calculation of 45 explicit periods, each with a polarised slab of thickness $L_{\rm eff}$, also gives $3.88\ \mathrm{\mu m^{-1}}$, and no mode at smaller real $k$. The same stack reproduced $k^2$ of TM0 within 1\% at four energies: $0.9\,\hbar\omega_{12}$, midway between $\hbar\omega_{12}$ and $\hbar\omega_L$, at mid-gap, and $1.1\,\hbar\tilde\omega$.

\subsection*{(k) How far a real device departs from the model}

\textbf{Question.} Take a transition linewidth of 8 meV (full width at half maximum). Does the gap survive? Which neglected effects matter most?

\textbf{Solution.} Damping replaces $\omega^2$ by $\omega^2+i\gamma\omega$ in $\varepsilon_{zz}$, with $\hbar\gamma=8$ meV. At mid-gap the wavevector of TM0 then becomes $1.26+1.43i\ \mathrm{\mu m^{-1}}$ instead of purely imaginary. The gap turns into a band of strong attenuation, with a decay length of $1/1.43=0.70\ \mathrm{\mu m}$. The gap is 1.1 linewidths wide in the real stack and 2.7 in the medium with $f=1$ and equal $\omega_P$. In the real stack it is marginal.

The layer thicknesses, barrier height, linewidth and gold parameters are rough values for mid-infrared GaAs/AlGaAs structures. The departure from the uniform limit $f=1$, which moves the lower edge by 12.7 meV, is already part of the model. With the donors inside the wells, the largest of the neglected net shifts estimated here is that from nonparabolicity; with the donors at the barrier centres the static Hartree shift, given below, exceeds it. With a rough band gap of 1500 meV, and the same energy-dependent mass in well and barrier, it lowers $\hbar\omega_{12}$ from 95.4 to 88.9 meV for electrons at zero in-plane momentum. Towards the Fermi momentum the transition energy falls by a further 5 to 7 meV, comparable with the linewidth. With the average over the Fermi sea, at fixed $\omega_P$ and $f$, both edges move down by about 8 meV. If $\omega_P^2$ is allowed to fall in proportion to $\omega_{12}$, as in \eqref{dep}, the shift is about 9.5 meV. A heavier mass in the barrier lowers the edges by a further 1 to 2.5 meV, depending on how the barrier mass is modelled.

Temperature acts on the populations. At 77 K the second subband holds 0.2\% of the electrons, at 300 K 9.0\%. The difference $N_1-N_2$ is then $0.82N$, and $\omega_P^2$ shrinks by this factor. The edges become $\sqrt{95.37^2+0.556\times0.82\times68.13^2}=105.9$ and $\sqrt{95.37^2+0.82\times68.13^2}=113.6$ meV. This counts only the transition between the first two subbands. Electrons in the second subband can also be excited to the third, and this transition couples to the first through the electric field. With it the edges of an isolated well are about 105.7 and 112.0 meV. The third level is barely bound and spreads into a miniband about 24 meV wide in the stack, which lowers the upper edge to about 111.8 meV. The gap of about 6 meV is less than the linewidth.

The many-body corrections estimated here, with exchange in a local approximation, are of a few meV each when the donors lie in the wells. They use the static permittivity 12.9. With donors spread evenly over the well, the static Hartree potential changes $\hbar\omega_{12}$ by $-2.6$ meV in first order, and static exchange in the local density approximation by $+2.5$ meV. The Hartree shift depends strongly on where the donors sit: it is about $-7$ meV for donors spread over the whole period and about $-14$ meV for donors at the barrier centres, which lowers both edges by 13 to 14 meV. Dynamic exchange in the same approximation lowers $\hbar\tilde\omega$ by 3.2 meV. Without the local approximation the two parts of exchange are much larger, about $+18$ meV for the static and $-19$ meV for the dynamic part when averaged over the Fermi sea. These values use the permittivity 12.9; with 10.9 they are $+21$ and $-23$ meV. They nearly cancel, and only their sum is small: $-1$ to $-2$ meV with one permittivity for both parts, and about $-5$ meV with 12.9 for the static part and 10.9 for the dynamic part. Correlation is left out of these estimates. Including 39 upper subbands lowers $\hbar\tilde\omega$ by less than 0.1 meV.

Tunnelling through the 8 nm barriers broadens the second subband into a miniband 2.9 meV wide, against 0.3 meV for the first, so thinner barriers would raise $f$ at the cost of isolated wells. The lattice vibrations of GaAs reduce $\varepsilon_b$ at $\tilde\omega$ from 10.9 to 10.7. Penetration into gold raises the photon wavevector at $\hbar\omega_{12}$ by about 3\%, and absorption there gives the photon a linewidth of 1.7 meV. These last two figures are for the cavity without the transition; modes with real gold inside the gap were not calculated.

Without loss, the lower branch comes close to its edge at a finite wavevector. It is 1 meV below $\omega_L$ at $k=5.8\ \mathrm{\mu m^{-1}}$, where $kd=0.10$ is still small. There the in-plane motion of the electrons spreads the single-electron transition energies by $\pm2.4$ meV around $\hbar\omega_{12}$. The polariton lies about 9 meV above this range, so in the mean-field model the spread shifts it slightly but does not broaden it. With a linewidth of 8 meV, a wave driven at a real frequency does not reach this wavevector: near the lower edge the real part of $k$ stays below $2.8\ \mathrm{\mu m^{-1}}$, and the edge is smeared out. Within this model, a larger $f_{12}N/d$ at the same $\omega_{12}$, $f$ and linewidth gives a clearer gap, provided that the second subband stays empty. The remaining values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Well, barrier, period: 10.0, 8.0, 18.0 nm
Barrier height: 270 meV; mass: 0.067 m0
Background eps_b: 10.9; static eps: 12.9
Sheet density per well: 2.00e+12 cm^-2
Periods: 45; cavity height: 810 nm
Subband energies E1, E2: 33.38, 128.76 meV
Bare transition w12: 95.37 meV = 23.06 THz
Dipole length |z12|: 2.420 nm
Oscillator strength f12: 0.9820
Effective thickness L_eff: 7.988 nm
Filling factor f: 0.4438
Filling, touching infinite wells: 0.5764
Plasma energy wP: 68.13 meV
Shifted transition wt: 117.21 meV = 28.34 THz
wt from Schroedinger-Poisson motion: 117.21 meV
Real stack, lower gap edge wL: 108.07 meV = 26.13 THz
Real stack, gap: 9.14 meV = 2.21 THz
Ideal f=1, gap w12 to wt: 21.84 meV = 5.28 THz
Real stack, polaritons at wc=wt: 91.75, 138.05 meV
Ideal f=1, polaritons at wc=wt: 75.84, 147.39 meV
Mid-gap energy: 112.64 meV; eps_zz there: -11.35
Mid-gap eps_xx: 9.10
Mid-gap TM0 field decay length, no loss: 520 nm
Mid-gap TM1 wavevector: 3.882 per um
TM1 wavevector from layer stack: 3.881 per um
NEGLECTED EFFECTS (rough sizes)
wt with 39 upper subbands: 117.15 meV
Static Hartree change of w12: -2.62 meV
Static local-exchange change of w12: 2.52 meV
Dynamic local-exchange change of wt: -3.19 meV
Band gap for nonparabolicity: 1500 meV
Nonparabolic w12: 88.89 meV
Fermi energy: 71.46 meV; transition spread: 6.98 meV
Share in subband 2 at 77 K: 2.43e-03
Share in subband 2 at 300 K: 0.0904
Miniband widths 1, 2: 0.318, 2.866 meV
Neighbour-well change of wP^2: 0.00 %
Phonon input LO, TO: 36.3, 33.3 meV
Background eps at wt with phonons: 10.72
Gold plasma, damping: 9000, 70 meV
Gold: rise of photon k at w12: 2.85 %
Gold: photon linewidth at w12: 1.72 meV
Transition linewidth (FWHM input): 8.0 meV
Gap/linewidth, real and f=1: 1.14, 2.73
Mid-gap k with loss, Re and Im: 1.26, 1.43 per um
k at 1 meV below wL: 5.83 per um
k times period there: 0.105
Doppler half-spread there: 2.35 meV
\end{verbatim}
